# Tunnelling Conductance of a Thick Rectangular Barrier Between Identical Metals, part 2

Two identical free-electron metals (mass \(m_0\), Fermi energy \(E_F\) from the band bottom, Fermi wave number \(k_F=\sqrt{2m_0E_F}/\hbar\)) are separated by a rectangular barrier at \(0<z<d\). Its band edge lies \(\varphi\) above the Fermi level, and the electron there has mass \(m_b=\mu m_0\). The electron charge is \(-e\). Tunnelling is elastic and coherent and conserves the transverse wave vector \(\mathbf k\), with \(k=|\mathbf k|\). We seek the conductance per area \(g=G/A\) at zero temperature and vanishing voltage. Energies are in eV, lengths in nm and \(g\) in S/cm².

The decay constant is \(\kappa=\sqrt{\kappa_0^2+k^2}\), with \(\kappa_0=\sqrt{2m_b\varphi}/\hbar\). Also \(a=\sqrt{k_F^2-k^2}\), \(b=\kappa/\mu\), and

\[
P=\frac{16a^2b^2}{(a^2+b^2)^2},\qquad x=e^{-2\kappa d}.
\]

At \(k=0\), \(P\) is \(P_0=16\xi/(1+\xi)^2\), with \(\xi=\varphi/(\mu E_F)\).

**Theorem (to be proved).** With \(\varphi\), \(E_F\) and \(\mu\) fixed and \(d\to\infty\),

\[
g=\frac{2e^2}{h}\;\frac{\kappa_0}{4\pi d}\;P_0\,e^{-2\kappa_0d}
\left[1+\frac{1+p}{2\kappa_0d}+O\!\left(\frac1{(\kappa_0d)^2}\right)\right],
\]

\[
p=2\left(1+\frac{\kappa_0^2}{k_F^2}\right)
\frac{\mu^2k_F^2-\kappa_0^2}{\mu^2k_F^2+\kappa_0^2}.
\]

**Lemma 1.** With \(T(k)\) the transmission probability at the Fermi energy,

\[
g=\frac{2e^2}{h}\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,T(k).
\]

In its proof the normal velocity cancels against the density of states.

**Lemma 2.** For all \(0\le k<k_F\),

\[
\frac1{(1+x)^2}\le\frac{T}{P\,e^{-2\kappa d}}\le\frac1{(1-x)^2}.
\]

**Lemma 3.** For \(d\to\infty\) with the other parameters fixed,

\[
N=\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,P\,e^{-2\kappa d}
=\frac{\kappa_0P_0}{4\pi d}\,e^{-2\kappa_0d}
\left[1+\frac{1+p}{2\kappa_0d}+O\!\left(\frac1{(\kappa_0d)^2}\right)\right],
\]

where \(p=d\ln P/d\ln\kappa\) at \(\kappa=\kappa_0\). The proof uses \(k\,dk=\kappa\,d\kappa\), \(F(\kappa)=\kappa P(\kappa)\) and \(\kappa_m=\sqrt{\kappa_0^2+k_F^2}\):

\[
N=\frac1{2\pi}\int_{\kappa_0}^{\kappa_m}F(\kappa)\,e^{-2\kappa d}\,d\kappa .
\]

Integration by parts gives the first correction in the bracket as \(F'(\kappa_0)/(2dF(\kappa_0))\), where \(F'(\kappa_0)/F(\kappa_0)=(1+p)/\kappa_0\).

At small \(k\),

\[
e^{-2\kappa d}\approx e^{-2\kappa_0d}\,e^{-k^2d/\kappa_0},
\]

so the barrier passes a Gaussian bundle of transverse wave vectors of width \(\sqrt{\kappa_0/d}\).

### Proof of the theorem

The bounds of Lemma 2 hold for every \(k\), and the integrand is positive. They therefore carry over to the integral, and replacing \(T\) by \(Pe^{-2\kappa d}\) costs a relative error of order \(e^{-2\kappa_0d}\). Lemmas 1 and 3 then give the stated form, and \(p\) remains to be found. Start from

\[
\ln P=\ln16+\ln a^2+\ln b^2-2\ln(a^2+b^2).
\]

Let \(\alpha=d\ln a^2/d\ln\kappa=-2\kappa^2/a^2\). Also \(d\ln b^2/d\ln\kappa=2\). Then

\[
\frac{d\ln P}{d\ln\kappa}=\alpha+2-\frac{2(\alpha a^2+2b^2)}{a^2+b^2}
=(2-\alpha)\,\frac{a^2-b^2}{a^2+b^2}.
\]

The last step puts everything over \(a^2+b^2\): the coefficient of \(a^2\) is \(\alpha+2-2\alpha=2-\alpha\), and that of \(b^2\) is \(\alpha+2-4=-(2-\alpha)\). At \(k=0\), \(a=k_F\), \(b=\kappa_0/\mu\) and \(2-\alpha=2(1+\kappa_0^2/k_F^2)\). Multiplication of numerator and denominator by \(\mu^2\) gives the \(p\) of the theorem. \(\square\)

The correction was also extracted from numerical integrals of the full transmission at \(d=12\) and 24 nm, with \(\varphi=2\) eV and \(E_F=5\) eV. For \(\mu=0.2\) the extracted \(1+p\) is 0.2796 and the formula gives 0.2800. For \(\mu=1\) the values are 2.2003 and 2.2000.

### Meaning of the added factor

A disc of radius \(\sqrt{\kappa_0/d}\) in transverse wave-vector space contains \(\pi(\kappa_0/d)/(2\pi)^2=\kappa_0/(4\pi d)\) states per area. To leading order the conductance is that of this many channels, each with the transmission of normal incidence. The metal has \(k_F^2/(4\pi)\) open transverse states per area, so the effective fraction is \(\kappa_0/(k_F^2d)\).

This fraction must be small for the factor to take the stated form. In the opposite case, \(k_F^2\ll\kappa_0/d\), the whole Fermi disc passes the barrier with nearly equal exponentials. In the exponential-only model with the small-\(k\) expansion, both regimes are contained in

\[
\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,e^{-k^2d/\kappa_0}=\frac{\kappa_0}{4\pi d}\left(1-e^{-k_F^2d/\kappa_0}\right).
\]

For \(k_F^2d/\kappa_0\ll1\) this tends to \(k_F^2/(4\pi)\), and the factor \(1/d\) disappears. An electrode with a small Fermi disc therefore need not show it. With the interface factor included and \(k_F\ll\kappa_0/\mu\), \(P\) is proportional to \(k_F^2-k^2\) and its average over the disc is \(P_0/2\), so the effective count is \(k_F^2/(8\pi)\); the factor \(1/d\) is absent in this case too.

### Corollary: the slope against thickness

**Corollary.** With \(\varphi\), \(E_F\) and \(\mu\) held fixed,

\[
\frac{d\ln g}{dd}=-2\kappa_0-\frac1d+O\!\left(\frac1{\kappa_0d^2}\right).
\]

**Proof.** Differentiation of \(N\) under the integral brings down \(-2\kappa\), so \(-d\ln N/dd\) is twice the average of \(\kappa\) with weight \(Fe^{-2\kappa d}\). The expansion of Lemma 3, applied to \(\kappa F\) in place of \(F\), changes the logarithmic derivative at \(\kappa_0\) from \((1+p)/\kappa_0\) to \((2+p)/\kappa_0\). The average is thus

\[
\langle\kappa\rangle=\kappa_0\,\frac{1+(2+p)/(2\kappa_0d)+\dots}{1+(1+p)/(2\kappa_0d)+\dots}
=\kappa_0+\frac1{2d}+O\!\left(\frac1{\kappa_0d^2}\right),
\]

and twice this is the stated slope with reversed sign. The difference between \(T\) and \(Pe^{-2\kappa d}\) adds exponentially small terms. \(\square\)

The electrons that carry the current have, on average, a decay constant larger than \(\kappa_0\) by \(1/(2d)\). If a plot of \(\ln g\) against \(d\) is read as a pure exponential, the inferred decay constant is too large by this amount, provided the barrier is rectangular with a height that does not change with \(d\).

### Worked example

Take \(\varphi=2.0\) eV, \(\mu=0.2\), \(d=3.0\) nm and \(E_F=5.0\) eV. With \(2m_0/\hbar^2=26.247\ \mathrm{eV^{-1}\,nm^{-2}}\),

\[
k_F=\sqrt{26.247\times5.0}=11.46\ \mathrm{nm^{-1}},\qquad
\kappa_0=\sqrt{26.247\times0.2\times2.0}=3.240\ \mathrm{nm^{-1}}.
\]

Hence \(2\kappa_0d=19.44\) and \(e^{-2\kappa_0d}=3.605\times10^{-9}\). The interface parameter is \(\xi=2.0/(0.2\times5.0)=2\), so \(P_0=16\times2/9=3.556\). The transmission at normal incidence is \(1.282\times10^{-8}\).

The bundle has width \(\sqrt{\kappa_0/d}=1.04\ \mathrm{nm^{-1}}\), which corresponds to an angle of \(5.2^\circ\) from the normal in the metal. The added factor is

\[
\frac{\kappa_0}{4\pi d}=\frac{3.240}{4\pi\times3.0}=0.0859\ \mathrm{nm^{-2}},
\]

or one effective channel per 11.6 nm². With \(1\ \mathrm{nm^{-2}}=10^{14}\ \mathrm{cm^{-2}}\), the leading formula gives

\[
g\approx(7.748\times10^{-5})(0.0859\times10^{14})(1.282\times10^{-8})
\approx8.5\ \mathrm{S/cm^2}.
\]

For comparison, the interface conditions were solved for each of the 16693 open transverse states of a periodic square of side 40 nm, and the transmissions were added. The sum is 8.610 S/cm², against 8.535 from the leading formula: the formula is 0.9% low relative to the sum. An integration of velocity times transmission over a thin shell of the Fermi sphere, which does not use the cancellation in Lemma 1, also gives 8.610 S/cm². The resistance–area product is 0.116 Ω cm².

Here \(p=-0.72\), and the first correction multiplies the leading result by 1.0144. This gives 8.658 S/cm², which is 0.6% above the sum. The first correction is small because \(1+p\) is only 0.28. The second-order term, about \(-0.006\) relative to the leading result, is then nearly half as large in magnitude; including it brings the series to within 0.1% of the sum.

The slope of \(\ln g\) with thickness at 3 nm, obtained by finite differences, is \(-6.815\ \mathrm{nm^{-1}}\). The corollary gives \(-6.814\), while \(-2\kappa_0\) alone is \(-6.480\). A pure-exponential reading yields a decay constant of 3.407 instead of 3.240 nm⁻¹, 5% too large. With the mass held fixed, the inferred barrier height scales as the square and would be about 11% too large. These percentages belong to the rectangular barrier. The image force treated below behaves as \(-e^2/(16\pi\epsilon z)\) near each metal and, to first order, multiplies \(g\) by a power of \(d\) with exponent \(\kappa_0e^2/(8\pi\epsilon\varphi)\approx0.3\) for \(\epsilon=4\epsilon_0\). With it the slope at 3 nm is about \(-6.71\ \mathrm{nm^{-1}}\), and the two excesses fall to about 3.5% and 7%. Further values are in the numerical output.

### What the model leaves out

*Image force.* An electron between two metal planes is attracted by its images. Images of opposite charge lie at \(2nd-z\), and images of equal charge at \(2nd+z\) with \(n\ne0\). Half the interaction energy with them, the usual factor for induced charge, is

\[
W(z)=-\frac{e^2}{8\pi\epsilon}\left[\frac1{2z}+\sum_{n=1}^\infty\left(\frac{nd}{n^2d^2-z^2}-\frac1{nd}\right)\right].
\]

With a rough optical permittivity \(\epsilon=4\epsilon_0\), \(W=-0.083\) eV in the middle. The exponent \(2\kappa_0d\) varies as \(\sqrt\varphi\), so its derivative with respect to \(\varphi\) is \(c=\kappa_0d/\varphi=4.86\ \mathrm{eV^{-1}}\). A uniform lowering by 0.083 eV would raise the conductance by a factor of about 1.5. The exponential \(e^{-2\int\kappa\,dz}\) at normal incidence, evaluated with the full \(W(z)\), rises by a factor of 5.8. The excess comes from the regions nearer the metals, where the lowering is greater. This value uses the classical potential down to about 0.045 nm from each metal, where \(\varphi+W\) reaches zero, and sets \(\kappa=0\) inside that distance. The classical form is not reliable on that scale, and the factor depends on the cut-off: with \(W\) held constant within 0.1 nm of each metal it is 3.3, and within 0.2 nm it is 2.6.

*Dispersion in the gap.* The value 0.2 \(m_0\) is meant as an effective tunnelling mass for a parabolic law. If it were instead the mass at the band edge, and the two-band law \(\kappa=\kappa_0\sqrt{1-\varphi/E_g}\) held with a rough gap \(E_g=6\) eV, the exponential would be larger by a factor of 35.

*Anisotropic mass.* If the transverse barrier mass is \(\rho m_b\), then \(\kappa^2=\kappa_0^2+k^2/\rho\) and \(k\,dk=\rho\,\kappa\,d\kappa\). The added factor becomes \(\rho\kappa_0/(4\pi d)\) to leading order. For \(\rho=1.2\) the integral of the full transmission increases by a factor of 1.199.

*Roughness.* Let the thickness vary with a Gaussian spread \(\sigma\), slowly enough along the layer that each place has its local conductance. With \(s\) the magnitude of the slope of \(\ln g\), the average of \(e^{-s\,\delta d}\) is \(e^{s^2\sigma^2/2}\). For \(\sigma=0.1\) nm this is 1.26, as is the average of the full integral.

*Temperature.* Near the Fermi level the transmission grows roughly as \(e^{c\varepsilon}\) with the energy \(\varepsilon\) above it. Put \(y=ck_BT_{\rm e}\), with \(T_{\rm e}\) the temperature, and \(s=1/(1+e^{-\varepsilon/k_BT_{\rm e}})\). The thermal average with weight \(-\partial f/\partial\varepsilon\) becomes

\[
\int_0^1s^{y}(1-s)^{-y}\,ds=\Gamma(1+y)\Gamma(1-y)=\frac{\pi y}{\sin\pi y}.
\]

At 300 K this is 1.026, and the average of the full integral gives 1.028. For emission over the barrier, the Richardson law with the barrier mass gives \(2\times10^{-26}\ \mathrm{S/cm^2}\). This estimate ignores reflection at the interfaces, which lowers the contribution further; it is negligible here.

*Finite bias.* At 0.1 V the field is 0.33 MV/cm, and the linear law gives 0.86 A/cm². An electron at energy \(\varepsilon\) in the window \(-eV<\varepsilon<0\) meets a mean barrier \(\varphi-\varepsilon-eV/2\). Averaging \(e^{c(\varepsilon+eV/2)}\) over the window gives \(\sinh(u)/u\) with \(u=ceV/2=0.243\), hence 1.0099. The exponential-only integral through the tilted barrier gives 1.0098. The closeness of the two numbers is partly a cancellation: the exponential at normal incidence alone gives 1.0109, and the transverse integration lowers it again. The full transmission through the tilted barrier gives 1.0106. In every version the departure from the linear law is about 1%.

### Relation to a real capacitor

The parameters are rough values for a metal–HfO₂–metal capacitor: a barrier near 2 eV, a tunnelling mass of one or two tenths of \(m_0\), and a film of a few nanometres. The Fermi energy and the free-electron mass of the electrodes are stand-ins, since metals such as TiN do not have a single free-electron band; they enter the leading result through \(P_0\). The assumption of a rectangular barrier with a known parabolic decay constant is the weakest of those sized here. The value of the mass alone matters greatly: with 0.1 instead of 0.2 \(m_0\), the leading formula gives a conductance about 150 times larger. In the exponential alone, the image force gives a factor of about 3 to 6, depending on how the potential is cut off close to the metal, and the reading of the mass one of about 35. The interface factor changes as well, and for the image force it too depends on the cut-off, so these numbers are only rough guides to the change in conductance. The value 8.6 S/cm² is therefore a property of the model, not a forecast for a given film. Current through traps is also left out; its size depends on the density and energy of the traps, which the model does not contain. A gate stack on silicon departs further, because one electrode is a semiconductor and an interfacial oxide may add a second barrier layer. The theorem does not cover that case.

## Calculated quantities

```
barrier height 2.0 eV, barrier mass 0.2 m0
thickness 3.0 nm, Fermi energy 5.0 eV
2 m0/hbar^2 = 26.247 1/(eV nm^2)
2e^2/h = 7.7481e-05 S
Fermi wave number kF = 11.456 1/nm
decay constant kappa0 = 3.2402 1/nm
2 kappa0 d = 19.441
exp(-2 kappa0 d) = 3.605e-09
interface factor P0 = 3.556
normal-incidence transmission = 1.282e-08
transverse width sqrt(kappa0/d) = 1.039 1/nm
angle at that width = 5.20 degrees
kappa0/(4 pi d) = 0.08595 1/nm^2
area per effective channel = 11.63 nm^2
p = -0.720, first-order bracket = 1.0144
G/A leading formula = 8.535 S/cm^2
G/A with first correction = 8.658 S/cm^2
G/A explicit mode sum = 8.610 S/cm^2
G/A Fermi-sphere shell = 8.610 S/cm^2
resistance-area product (mode sum) = 0.1161 ohm cm^2
modes summed = 16693, square side = 40 nm
d (nm), effective channels (1/nm^2): integral, kappa0/(4 pi d)
   2.0  0.13017  0.12892
   3.0  0.08670  0.08595
   4.0  0.06495  0.06446
   6.0  0.04322  0.04297
  12.0  0.02156  0.02149
1+p at mass 0.2 m0: extracted 0.2796, formula 0.2800
1+p at mass 1.0 m0: extracted 2.2003, formula 2.2000
d ln G/dd = -6.815 1/nm; -2 kappa0 - 1/d = -6.814 1/nm
-2 kappa0 alone = -6.480 1/nm
kappa0 from pure-exponential reading = 3.407 1/nm
bias 0.1 V: field = 0.333 MV/cm
linear current density at that bias = 0.861 A/cm^2
WKB J/(G V) at that bias = 1.0098
Neglected effects, factor on G:
  temperature 300 K: 1.0279 (x/sin x = 1.0264)
  thermionic conductance = 2.1e-26 S/cm^2
  image energy at mid-barrier = -0.0832 eV
  image force, optical permittivity 4: 5.76
  two-band dispersion, gap 6 eV: 35.4
  transverse/normal barrier mass 1.2: 1.199
  thickness roughness 0.1 nm rms: 1.262
```
